Sheet resistance of a channel from its electron density and mobility

**Question**

I have a problem on the channel of a wide-gap transistor. The electron density is 1e13 per square centimetre and the mobility is 2000 cm²/(V s). I am asked for the sheet resistance in ohms per square.

I know that a resistor has R = ρL/A, but I am given neither the length and width of the channel nor its thickness. I don't understand what "per square" refers to either: is it a square centimetre? Finally, mobility comes from scattering, so shouldn't I need the effective mass or the scattering time as well?

How do I get the number, and why is the information sufficient?

**Answer**

You have enough information. The density is already a number per area, so the thickness has been absorbed into it. The mobility already contains the effect of mass and scattering. The length and width drop out when they are equal, whatever their common value, and that is what "per square" means.

I assume one kind of electron, with the same density n and mobility μ everywhere in the channel. The field is weak, there is no magnetic field, and the contacts are not counted. Electrons move against the electric field, but their negative charge makes the electric current point along it. I therefore use magnitudes for speed, field and current.

In the algebra I use atomic units, in which the elementary charge e, the reduced Planck constant ħ and the electron mass are all 1. The charge is put back before the final evaluation.

**From drifting electrons to resistance**

Take a rectangular channel of length L and width W, with a voltage V along its length. The field is

F = V/L.

The drift mobility is defined as mean drift speed divided by field, so

v = μF = μV/L.

Now draw a line across the channel, of length W. During a time t the electrons advance by vt on average. The net number crossing the line is the number contained in an area W × vt, which is nWvt. Each carries one unit of charge, so division by t gives the current:

I = nWv = nWμV/L.

Random motion carries electrons across the line in both directions. In a uniform channel these crossings cancel on average, which is why the mean speed alone appears.

Divide the voltage by the current:

R = V/I = V · L/(nWμV) = [1/(nμ)] · (L/W).

The voltage has cancelled, as it must for an ohmic resistor. The factor that depends on the channel but not on its outline is the sheet resistance:

R_s = 1/(nμ), so that R = R_s · L/W.

**Putting the units back**

Let a₀ be the atomic unit of length. A density in atomic units is n a₀². The atomic unit of mobility is e a₀²/ħ, so a mobility in atomic units is μħ/(e a₀²). The product of the two is

(n a₀²) · μħ/(e a₀²) = nμħ/e.

The atomic unit of resistance is ħ/e². Therefore, in ordinary units,

R_s = (ħ/e²) · e/(nμħ) = 1/(e n μ).

The centimetres cancel because n has the unit cm⁻² and μ has the unit cm²/(V s). What remains in e n μ is C/(V s). A coulomb per second is an ampere, so this is A/V, or siemens, and its inverse is the ohm. "Per square" is a reminder of how to use the number; it is not an additional physical unit.

**The number**

With the data as given,

e n μ = (1.602177e-19 C) × (1e13 cm⁻²) × (2000 cm²/(V s)) = 3.204e-3 siemens,

R_s = 1/(3.204e-3 siemens) ≈ 312 ohms per square.

The same calculation can be made in atomic units, where n = 2.80029e-4 and μ = 47010.4:

R_s = 1/(2.80029e-4 × 47010.4) = 0.07596.

One atomic unit of resistance is 4108.236 ohm, so this is again about 312 ohms. The three figures follow from taking the input values as exact. If those values are rounded measurements, the resistance of the real channel is known less precisely.

**What "per square" means**

If L = W, then L/W = 1 and R = R_s. A square with twice the side is twice as long, which doubles the resistance, and twice as wide, which halves it. The two changes cancel. The square may therefore have sides of a centimetre or of ten micrometres, provided that the assumptions above still hold.

For a longer strip, count the squares. A strip with L = 3W is three squares in series, with resistance

R = 3R_s ≈ 936 ohms.

Three squares side by side would instead give R_s/3. Solving for the potential on a grid of small conducting cells confirms the rule: squares of 10 by 10 and 20 by 20 cells both give 312 ohms, and a strip of 30 by 10 cells gives 936 ohms. The simple factor L/W belongs to a rectangle with contacts covering its two ends. Other outlines or small contacts make the current spread, and then the potential must be solved for that geometry.

**Where the thickness went**

Suppose the channel were a uniform layer of thickness d, with n₃ electrons per volume. Its resistivity would be ρ = 1/(n₃μ) and its cross-section A = Wd. Your formula then gives

R = ρL/A = L/(n₃μWd) = [1/(n₃dμ)] · (L/W).

But n₃d is the number of electrons per area, which is n. The result is the same, and you need neither n₃ nor d separately.

If two layers with different mobilities conduct side by side, they share the same voltage and their currents add. Their sheet conductances add too:

1/R_s = n₁μ₁ + n₂μ₂.

With n = n₁ + n₂, you can still write R_s = 1/(nμ) if μ is the average weighted by density, μ = (n₁μ₁ + n₂μ₂)/n.

**A square with actual dimensions**

It helps to see the electrons being counted. Choose a square with sides of 1e5 Å and a voltage of 0.01 V. In these units the density is 1e-3 Å⁻² and the mobility is 2e19 Å²/(V s). Then:

number of electrons in the square = 1e-3 × (1e5)² = 1e7,

F = 0.01/1e5 = 1e-7 V/Å,

v = 2e19 × 1e-7 = 2e12 Å/s,

electrons crossing per second = nWv = 1e-3 × 1e5 × 2e12 = 2e14.

Multiplication by the elementary charge gives a current of 3.204e-5 A, and

R = 0.01 V/(3.204e-5 A) ≈ 312 ohms.

There is a simple consistency check. At the drift speed, the length is covered in 1e5/2e12 = 5e-8 s. Replacing 1e7 electrons in that time requires 1e7/5e-8 = 2e14 electrons per second, the same rate as before.

**Why you don't need the mass or scattering time**

They matter, but they enter through μ. Let P be the mean momentum per electron along the drift direction, m the effective mass in electron masses, and τ the mean time between collisions. Assume that each collision randomizes the velocity, so that the mean momentum just after a collision is zero.

In a short time dt, the field adds momentum F dt. A fraction dt/τ of the electrons collides and loses its mean momentum. To first order in dt,

P(t + dt) = (1 − dt/τ)P(t) + F dt.

Subtract P(t) and divide by dt:

dP/dt = F − P/τ.

In the steady state the left side is zero, so P = Fτ. The drift speed is v = P/m = Fτ/m, and hence

μ = v/F = τ/m.

Substitution gives

R_s = 1/(nμ) = m/(nτ).

If you were given τ, you would need m. If you are given μ, the ratio τ/m is already known, and neither quantity is needed separately.

For example, choose m = 0.2. The stated mobility then requires

τ = mμ = 0.2 × 47010.4 = 9402 atomic units,

or 2.27e-13 s. With m = 0.4, τ would have to be twice as long to give the same mobility, and R_s would be unchanged. A simulation of accelerated, randomly scattered electrons, with the resistance found by counting line crossings, gives 312.5 ohms per square for m = 0.2 and 312.1 for m = 0.4. Its random speeds were made small to reduce noise; their mean is zero, so they do not alter the mean drift. Both results pass a test with a tolerance of 1 percent relative to the formula.

If a collision preserves on average a fraction c of the forward momentum, the loss term becomes (1 − c)P/τ. The same steps then give μ = τ/[m(1 − c)]. Collisions that barely deflect the electrons therefore limit the mobility less than their frequency alone would suggest.

**Does it matter that the electrons obey Fermi statistics?**

For a parabolic band with constant τ, it does not change this result. Let f₀ be the equilibrium occupation of a state with wavevector k, and let x be the drift direction. In a weak steady field, the Boltzmann equation in the relaxation-time approximation is

F ∂f₀/∂kₓ = −(f − f₀)/τ,

so f = f₀ − Fτ ∂f₀/∂kₓ. The equilibrium part carries no current. With two spin states, the current per width is

I/W = −2Fτ ∫ d²k/(2π)² · vₓ ∂f₀/∂kₓ.

Integrate by parts. The boundary term vanishes because f₀ goes to zero at large k. Since vₓ = kₓ/m, its derivative is 1/m, and

I/W = (Fτ/m) · 2∫ d²k/(2π)² · f₀ = nτF/m.

The last integral, with its factor 2, is the density n. Temperature changes the shape of f₀ but not this result. Direct numerical integration at 300 K also gives 312 ohms per square. In a real channel τ can depend on temperature, and then μ and R_s change with it.

**Is the scattering picture reasonable here?**

Compare the electron's wavelength with the distance it travels between collisions. At zero temperature, the electrons fill a disc of radius k_F in the space of wavevectors. In a square of side L, each allowed wavevector occupies an area (2π/L)². With two spins, one valley and only the lowest level across the channel thickness occupied,

nL² = 2 · πk_F²/(2π/L)² = k_F²L²/(2π),

so k_F = √(2πn). For your density,

k_F = √(2π × 1e-3) = 0.0793 Å⁻¹.

Counting the allowed states inside the disc row by row for the square above gives 9,999,978, against the intended 1e7.

Electrons at the edge of the disc have speed k_F/m, so their mean free path is l = k_Fτ/m. Using n = k_F²/(2π),

R_s = m/(nτ) = 2πm/(k_F²τ) = 2π/(k_F l).

Solving for the product gives

k_F l = 2π/R_s = 2π/0.07596 ≈ 83.

The wavelength at the edge of the disc is 2π/k_F, so the mean free path is k_F l/(2π) ≈ 13 wavelengths. An electron therefore travels many wavelengths between collisions, and treating it as a particle with occasional scattering is reasonable. In ordinary units the relation reads R_s = (h/e²)/(k_F l), with h/e² = 25812.81 ohm. A sheet resistance much smaller than h/e² therefore indicates weak scattering in this model.

The mean free path is l ≈ 82.7/0.0793 ≈ 1040 Å. The square is about 96 times longer, so describing its transport as diffusive is justified. By contrast, the drift during one scattering time is only

vτ = 2e12 × 2.27e-13 ≈ 0.45 Å.

The current is a very small bias in a much larger random motion.

These Fermi quantities are zero-temperature scales. For m = 0.2 the Fermi energy, k_F²/(2m), is 0.120 eV, while the thermal energy at 300 K is 0.026 eV. The ratio is about 0.2, so the edge of the disc is noticeably blurred at room temperature. The estimate of l is useful, but it is not the mean free path of every electron.

**How the answer changes, and when it fails**

The sheet resistance depends on the product nμ. Doubling n at fixed μ halves it. If μ falls by 10 percent at fixed n, then R_s is multiplied by 1/0.9, an increase of about 11 percent. In a real device a change in density can also change the scattering, so the two factors need not be independent.

The derivation needs changing in these cases:

- At high field, v may no longer be proportional to F. The current is still nWv, but V/I then depends on voltage.
- If L is not much larger than l, electrons do not undergo enough collisions to establish the steady drift assumed above.
- If the voltage noticeably changes the density along the channel, one value of n cannot describe the whole length.
- In a measurement between two contacts, contact resistance adds to R_s · L/W. The measured total is then not the resistance of the channel alone.

For your problem none of these corrections is requested, and the answer is 312 ohms per square. The numerical output below gives the intermediate values.

Values computed for the example and the checks

```
Input density: 1.0e+13 cm^-2
Input mobility: 2000 cm^2/(V s)
Density: 1.0000e-03 angstrom^-2
Mobility: 2.0000e+19 angstrom^2/(V s)
Density: 2.80029e-04 atomic units
Mobility: 47010.4 atomic units
Sheet resistance: 0.075963 atomic units
Atomic unit of resistance: 4108.236 ohm
Elementary charge: 1.602177e-19 C
Sheet conductance: 3.20435e-03 siemens
Sheet resistance: 312.08 ohm per square
Side of square: 1.0e+05 angstrom
Voltage: 0.010 V
Field: 1.00e-07 V/angstrom
Electrons in square: 1.000e+07
Drift speed: 2.000e+12 angstrom/s
Electrons crossing: 2.000e+14 per second
Current: 3.2044e-05 A
Resistance of square: 312.08 ohm
Simulation, mass 0.2 m_e: 312.5 ohm/square
Simulation, mass 0.4 m_e: 312.1 ohm/square
Network, 10 by 10 cells: 312.08 ohm
Network, 20 by 20 cells: 312.08 ohm
Network, 30 by 10 cells: 936.23 ohm
Chosen effective mass: 0.20 electron masses
Scattering time: 9402.1 atomic units
Scattering time: 2.2743e-13 s
Fermi wavenumber: 0.07927 angstrom^-1
Fermi energy: 0.1197 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Mean free path: 1043.5 angstrom
Side divided by mean free path: 95.8
k_F times mean free path: 82.71
h/e^2: 25812.81 ohm
Resistance from mean free path: 312.08 ohm/square
States counted in Fermi circle: 9999978
Boltzmann quadrature: 312.08 ohm/square
```
